# Cubic SiC X valleys project onto hexagonal M points: test program

```python
"""Result under test: the three X points of an fcc crystal, projected on (111),
are the three M points of the planar hexagonal Brillouin zone.
a: cubic constant; a_h: planar constant; d: layer spacing; n: plane normal.
X_i = (2 pi/a) e_i. Planar coefficients refer to the dual of R1 and R2.
m_l, m_t: longitudinal and transverse valley masses in electron masses.
The one-orbital hopping model tests geometry and conservation, not SiC energies.
Lengths are in nm, wavevectors in 1/nm and energies in eV unless stated.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar

pi = np.pi
a = 0.436
m_l, m_t = 0.70, 0.25
n = np.ones(3) / np.sqrt(3)
d = a / np.sqrt(3)
a_h = a / np.sqrt(2)
primitive = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]])
reciprocal = 2 * pi * np.linalg.inv(primitive).T
X = 2 * pi / a * np.eye(3)

# Find the planar lattice by enumeration of the fcc lattice.
integers = np.array(list(itertools.product(range(-3, 4), repeat=3)))
translations = integers @ primitive
planar = translations[np.abs(translations @ n) < 1e-10]
lengths = np.linalg.norm(planar, axis=1)
shortest = lengths[lengths > 1e-10].min()
assert np.isclose(shortest, a_h)
assert np.sum(np.isclose(lengths, shortest)) == 6
heights = np.abs(translations @ n)
assert np.isclose(heights[heights > 1e-10].min(), d)
R = a / 2 * np.array([[1, -1, 0], [0, 1, -1]])


def project(k, normal):
    return k - normal * (k @ normal)


def planar_coefficients(k, vectors):
    normal = np.cross(vectors[0], vectors[1])
    normal = normal / np.linalg.norm(normal)
    dual = 2 * pi * np.linalg.pinv(vectors)
    return np.linalg.lstsq(dual, project(k, normal), rcond=None)[0]


def half_key(coefficients):
    doubled = 2 * np.asarray(coefficients)
    assert np.allclose(doubled, np.round(doubled), atol=1e-9)
    return tuple(int(j) for j in np.round(doubled).astype(int) % 2)


M_keys = {(1, 0), (0, 1), (1, 1)}
k_par = np.array([project(k, n) for k in X])
coefs = np.array([planar_coefficients(k, R) for k in X])
keys = [half_key(c) for c in coefs]
assert set(keys) == M_keys

# M from the Brillouin-zone definition: two nearest reciprocal points,
# at a distance equal to half the shortest reciprocal vector.
planar_dual = 2 * pi * np.linalg.pinv(R).T
pairs = np.array(list(itertools.product(range(-4, 5), repeat=2)))
planar_G = pairs @ planar_dual
G_lengths = np.linalg.norm(planar_G, axis=1)
M_from_zone = G_lengths[G_lengths > 1e-9].min() / 2
M_length = 2 * pi / (np.sqrt(3) * a_h)
assert np.isclose(M_from_zone, M_length)
for k in k_par:
    distance = np.linalg.norm(planar_G - k, axis=1)
    assert np.sum(np.isclose(distance, distance.min())) == 2
    assert np.isclose(distance.min(), M_from_zone)

# A homogeneous strain can change lengths but not the half coefficients.
deform = np.eye(3) + np.array([[.02, .01, -.01], [0, -.01, .02], [.01, 0, .01]])
X_strained = X @ np.linalg.inv(deform)
R_strained = R @ deform.T
strained_coefs = [planar_coefficients(k, R_strained) for k in X_strained]
assert [half_key(c) for c in strained_coefs] == keys

# Normal components and folding in the three-layer hexagonal cell.
L = pi / a * np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1], [1, 1, 1]])
L_keys = [half_key(planar_coefficients(k, R)) for k in L]
assert L_keys[:3] == keys and L_keys[3] == (0, 0)
kz_X, kz_L = X[0] @ n, L[0] @ n
assert np.isclose(kz_X, 2 * pi / (3 * d))
cell_vector = a * np.ones(3)
assert np.isclose(np.linalg.norm(cell_vector), 3 * d)
assert np.allclose(np.exp(1j * X @ cell_vector), 1)
assert np.allclose(np.exp(1j * L[:3] @ cell_vector), -1)

# One-orbital model: hopping depends on distance in units of a_h.
hop_distances = np.array([1, np.sqrt(2), np.sqrt(8 / 3)])
hop_values = np.array([1.0, -0.2, -0.1])


def hopping(distance):
    result = np.zeros_like(distance)
    for target, value in zip(hop_distances, hop_values):
        result[np.isclose(distance, target, atol=1e-7)] = value
    return result


bulk_hop = hopping(np.linalg.norm(translations, axis=1) / a_h)
grid = 12
k_integer = np.array(list(itertools.product(range(grid), repeat=3)))
bulk_energy = np.cos(2 * pi * k_integer @ integers.T / grid) @ bulk_hop
bulk_min = k_integer[np.isclose(bulk_energy, bulk_energy.min())]
X_fractions = X @ primitive.T / (2 * pi)
X_grid = np.round(grid * X_fractions).astype(int) % grid
assert set(map(tuple, bulk_min)) == set(map(tuple, X_grid))

flat = np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
flat_dual = 2 * pi * np.linalg.inv(flat).T
hollow = flat.sum(axis=0) / 3
spacing = np.sqrt(2 / 3)
lateral = np.array(list(itertools.product(range(-3, 4), repeat=2))) @ flat


def slab_minimum(steps):
    shifts = np.vstack([np.zeros(2), np.cumsum(steps)[:, None] * hollow])
    bonds = []
    for i in range(len(shifts)):
        for j in range(max(0, i - 2), min(len(shifts), i + 3)):
            vector = lateral + shifts[j] - shifts[i]
            dist = np.sqrt(np.sum(vector**2, axis=1) + ((j - i) * spacing)**2)
            strength = hopping(dist)
            used = strength != 0
            bonds.append((i, j, vector[used], strength[used]))
    points = list(itertools.product(range(grid), repeat=2))
    energies = []
    for point in points:
        k = np.array(point) / grid @ flat_dual
        H = np.zeros((len(shifts), len(shifts)), complex)
        for i, j, vector, strength in bonds:
            H[i, j] = np.exp(1j * vector @ k) @ strength
        assert np.allclose(H, H.conj().T)
        energies.append(np.linalg.eigvalsh(H)[0])
    energies = np.array(energies)
    low = np.array(points)[np.isclose(energies, energies.min(), atol=1e-9)]
    return energies.min(), {half_key(point / grid) for point in low}, len(low)


perfect_E, perfect_keys, perfect_count = slab_minimum([1] * 11)
fault_E, fault_keys, fault_count = slab_minimum([1] * 5 + [-1] + [1] * 5)
assert perfect_keys == M_keys and perfect_count == 3
assert fault_keys == M_keys and fault_count == 3
assert abs(fault_E - perfect_E) > 1e-3

# Propagate an M-point wave through a fault built from real-space atoms.
# The weight scattered by the vacancy depends on the size of the periodic cell.
width = 6
fault_steps = np.array([1, 1, 1, -1, 1, 1, 1])
offsets = np.r_[0, np.cumsum(fault_steps)] / 3
cells = np.array(list(itertools.product(range(width), repeat=2)))
fractions = np.vstack([cells + shift for shift in offsets])
layers = np.repeat(np.arange(len(offsets)), width**2)
difference = fractions[:, None] - fractions[None, :]
difference -= width * np.round(difference / width)
flat_difference = difference @ flat
height_difference = (layers[:, None] - layers[None, :]) * spacing
atom_distance = np.sqrt(np.sum(flat_difference**2, axis=2) + height_difference**2)
H_fault = hopping(atom_distance)
M_wave = np.exp(1j * pi * fractions[:, 0]) / width
start = np.where(layers == 0, M_wave, 0)


def propagate(H, time=3.0):
    energy, states = np.linalg.eigh(H)
    wave = states @ (np.exp(-1j * energy * time) * (states.T @ start))
    weights = np.array([abs(np.vdot(M_wave[layers == j], wave[layers == j]))**2
                        for j in range(len(offsets))])
    return abs(np.vdot(wave, wave).real - weights.sum()), weights[4:].sum()


fault_leak, beyond_fault = propagate(H_fault)
H_vacancy = H_fault.copy()
vacancy = np.flatnonzero(layers == 4)[0]
H_vacancy[vacancy, :] = 0
H_vacancy[:, vacancy] = 0
vacancy_leak, _ = propagate(H_vacancy)
assert fault_leak < 1e-10 and beyond_fault > 0.01
assert vacancy_leak > 1e-4

# Project the ellipsoidal valley by minimizing over the normal wavevector.
u = k_par[0] / np.linalg.norm(k_par[0])
v = np.cross(n, u)
masses = np.array([m_l, m_t, m_t])
m_u = (2 * m_l + m_t) / 3
for direction, mass in ((u, m_u), (v, m_t)):
    minimum = minimize_scalar(lambda z: np.sum((direction + z * n)**2 / masses))
    assert np.isclose(minimum.fun, 1 / mass, rtol=1e-7)

kinetic = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
temperature = 500.0
kT = const.k * temperature / const.e
q_thermal = np.sqrt(m_u * kT / (2 * kinetic))

# Check the thermal width by quadrature of the three-dimensional distribution.
axis = np.linspace(-7, 7, 61)
scaled = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), axis=-1)
q_grid = scaled * np.sqrt(masses * kT / (2 * kinetic))
boltzmann = np.exp(-kinetic * np.sum(q_grid**2 / masses, axis=-1) / kT)
variance = np.sum(boltzmann * (q_grid @ u)**2) / boltzmann.sum()
assert np.isclose(np.sqrt(variance), q_thermal, rtol=1e-6)

density_cm3 = 1e19
density = density_cm3 * 1e-21
m_d = np.prod(masses)**(1 / 3)
E_F = kinetic / m_d * (3 * pi**2 * density / 3)**(2 / 3)
q_fermi = np.sqrt(m_u * E_F / kinetic)
semi_axes = np.sqrt(masses * E_F / kinetic)
counted_density = 3 * 2 * (4 * pi / 3 * np.prod(semi_axes)) / (2 * pi)**3
assert np.isclose(counted_density, density)
theta, phi = np.meshgrid(np.linspace(0, pi, 401), np.linspace(0, 2 * pi, 801))
sphere = np.stack([np.cos(theta), np.sin(theta) * np.cos(phi),
                   np.sin(theta) * np.sin(phi)], axis=-1)
assert np.isclose(np.max((sphere * semi_axes) @ u), q_fermi, rtol=1e-4)

mismatch = 0.002
q_mismatch = mismatch * M_length
E_mismatch = kinetic * q_mismatch**2 / m_u
fault_width = 100.0
q_width = 2 * pi / fault_width
displacement = 0.02
q_displaced = np.linalg.norm(project(displacement * X[0], n))
tilt_degrees = 4.0
tilt = np.deg2rad(tilt_degrees)
q_tilt = 0.0
for azimuth in np.linspace(0, 2 * pi, 721):
    tilted_n = np.cos(tilt) * n + np.sin(tilt) * (np.cos(azimuth) * u
                                                  + np.sin(azimuth) * v)
    q_tilt = max(q_tilt, np.linalg.norm(project(X[0], tilted_n) - k_par[0]))
field_MV_cm, drift_fs = 2.0, 10.0
basal_field = field_MV_cm * np.sin(tilt)
q_drift = const.e * basal_field * 1e8 * drift_fs * 1e-15 / const.hbar * 1e-9

print(f"Cubic constant a (rough input): {a:.3f} nm")
print(f"Planar constant a_h: {a_h:.4f} nm")
print(f"Bilayer spacing d: {d:.4f} nm")
print(f"Length Gamma-X: {np.linalg.norm(X[0]):.3f} 1/nm")
for name, vector, coefficient in zip("xyz", k_par, coefs):
    print(f"X_{name} projected, cubic axes: {np.round(vector, 3)} 1/nm")
    print(f"X_{name} planar coefficients: {np.round(coefficient, 3) + 0.0}")
print(f"Length of projected X: {np.linalg.norm(k_par[0]):.3f} 1/nm")
print(f"Length of M from planar zone: {M_from_zone:.3f} 1/nm")
print(f"Normal component of X: {kz_X:.3f} 1/nm")
print(f"Normal component of L above same M: {kz_L:.3f} 1/nm")
print(f"Three-layer reciprocal period: {2 * pi / (3 * d):.3f} 1/nm")
print(f"Model bulk minima, all at X: {len(bulk_min)}")
print(f"Perfect 12-layer slab minimum: {perfect_E:.4f} hopping units")
print(f"Faulted 12-layer slab minimum: {fault_E:.4f} hopping units")
print(f"Slab minima at M, perfect and faulted: {perfect_count}, {fault_count}")
print(f"M-wave weight beyond fault: {beyond_fault:.4f}")
print(f"Weight leaving M, perfect fault: below 1e-10 is {fault_leak < 1e-10}")
print(f"Weight leaving M, fault with vacancy: {vacancy_leak:.4f}")
print(f"Longitudinal, transverse mass (rough): {m_l:.2f}, {m_t:.2f} m_e")
print(f"Projected mass along Gamma-M: {m_u:.3f} m_e")
print(f"Projected mass across Gamma-M: {m_t:.3f} m_e")
print(f"Thermal energy at {temperature:.0f} K: {1000 * kT:.2f} meV")
print(f"Fermi energy at {density_cm3:.0e} cm^-3, 0 K: {1000 * E_F:.2f} meV")
print(f"Kinetic energy of mismatch shift: {1000 * E_mismatch:.4f} meV")
print(f"Basal field from {field_MV_cm:.0f} MV/cm: {basal_field:.3f} MV/cm")
print("Neglected effects: wavevector and percentage of M length")
effects = [
    (f"Mismatch {100 * mismatch:.1f}%", q_mismatch),
    (f"Thermal rms at {temperature:.0f} K", q_thermal),
    (f"Fermi extent at {density_cm3:.0e} cm^-3", q_fermi),
    (f"Fault width {fault_width:.0f} nm", q_width),
    (f"Minimum displaced {100 * displacement:.0f}% of Gamma-X", q_displaced),
    (f"Wrong plane, shift with normal part, tilt {tilt_degrees:.0f} degrees", q_tilt),
    (f"Planar field drift without scattering in {drift_fs:.0f} fs", q_drift),
]
for label, value in effects:
    print(f"{label}: {value:.4f} 1/nm, {100 * value / M_length:.2f}%")
print("all assertions hold")
```

It prints:

```
Cubic constant a (rough input): 0.436 nm
Planar constant a_h: 0.3083 nm
Bilayer spacing d: 0.2517 nm
Length Gamma-X: 14.411 1/nm
X_x projected, cubic axes: [ 9.607 -4.804 -4.804] 1/nm
X_x planar coefficients: [0.5 0. ]
X_y projected, cubic axes: [-4.804  9.607 -4.804] 1/nm
X_y planar coefficients: [-0.5  0.5]
X_z projected, cubic axes: [-4.804 -4.804  9.607] 1/nm
X_z planar coefficients: [ 0.  -0.5]
Length of projected X: 11.767 1/nm
Length of M from planar zone: 11.767 1/nm
Normal component of X: 8.320 1/nm
Normal component of L above same M: 4.160 1/nm
Three-layer reciprocal period: 8.320 1/nm
Model bulk minima, all at X: 3
Perfect 12-layer slab minimum: -5.1070 hopping units
Faulted 12-layer slab minimum: -5.1667 hopping units
Slab minima at M, perfect and faulted: 3, 3
M-wave weight beyond fault: 0.9405
Weight leaving M, perfect fault: below 1e-10 is True
Weight leaving M, fault with vacancy: 0.0460
Longitudinal, transverse mass (rough): 0.70, 0.25 m_e
Projected mass along Gamma-M: 0.550 m_e
Projected mass across Gamma-M: 0.250 m_e
Thermal energy at 500 K: 43.09 meV
Fermi energy at 1e+19 cm^-3, 0 K: 23.09 meV
Kinetic energy of mismatch shift: 0.0384 meV
Basal field from 2 MV/cm: 0.140 MV/cm
Neglected effects: wavevector and percentage of M length
Mismatch 0.2%: 0.0235 1/nm, 0.20%
Thermal rms at 500 K: 0.5577 1/nm, 4.74%
Fermi extent at 1e+19 cm^-3: 0.5774 1/nm, 4.91%
Fault width 100 nm: 0.0628 1/nm, 0.53%
Minimum displaced 2% of Gamma-X: 0.2353 1/nm, 2.00%
Wrong plane, shift with normal part, tilt 4 degrees: 1.0053 1/nm, 8.54%
Planar field drift without scattering in 10 fs: 0.2120 1/nm, 1.80%
all assertions hold
```
